# Comment: Does a smaller silicon nanocrystal hold its electrons longer?: test program

```python
# Result under test: for a semiconductor sphere of radius R in an oxide, the
# energy W_N that frees the last of N electrons (N = 1, 2) to the far oxide is
#   W_N = V0 - E1 - Sigma - (N-1) J,  R dW_N/dR = 2<T> + Sigma + (N-1) J > 0,
# so smaller dots have lower escape barriers and, at equal oxide thickness,
# shorter direct-tunnelling lifetimes.
# V0: band offset; E1: confinement energy; <T>: mean kinetic energy;
# Sigma: self-polarization energy; J: repulsion of two electrons.
# Interface barrier: B_N = W_N + (N-1) e^2/(4 pi eps0 eps_o R).
# Units: eV, nm, s; masses in free-electron masses.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, dblquad, solve_ivp, cumulative_trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq

HB2 = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/(2 m0), eV nm^2
KE = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9       # e^2/(4 pi eps0), eV nm
HBAR = sc.hbar / sc.e                              # eV s
YEAR = sc.year
V0, m_t, m_l, m_o = 3.1, 0.19, 0.92, 0.50          # rough Si/SiO2 values
eps_i, eps_o = 11.7, 3.9
d_ox, T_use, alpha = 4.0, 358.0, 0.5               # nm, K, 1/eV
m_i = 3 / (2 / m_t + 1 / m_l)                      # conductivity mass
radii = [1.5, 2.0, 3.0, 5.0]
R_s, R_b = radii[0], radii[-1]


def wave_numbers(E):
    return np.sqrt(m_i * E / HB2), np.sqrt(m_o * (V0 - E) / HB2)


def confinement(R):
    def mismatch(E):
        k, q = wave_numbers(E)
        return k * R / np.tan(k * R) - 1 + m_i / m_o * (1 + q * R)
    top = min(V0, HB2 * np.pi**2 / (m_i * R**2))
    return brentq(mismatch, 1e-9, top * (1 - 1e-10), xtol=1e-14)


def orbital_averages(R):
    """Mean kinetic energy and probability outside the dot, by quadrature."""
    k, q = wave_numbers(confinement(R))
    amp = np.sin(k * R)
    end = R + 20 / q
    n_in = quad(lambda r: np.sin(k * r)**2, 0, R)[0]
    n_out = quad(lambda r: (amp * np.exp(-q * (r - R)))**2, R, end)[0]
    t_in = quad(lambda r: (k * np.cos(k * r) - np.sin(k * r) / r)**2,
                1e-9, R)[0]
    t_out = quad(lambda r: (amp * np.exp(-q * (r - R)) * (q + 1 / r))**2,
                 R, end)[0]
    norm = n_in + n_out
    return HB2 * (t_in / m_i + t_out / m_o) / norm, n_out / norm


# Coulomb constants for the hard-wall density 2 sin^2(pi x), x = r/R
def charge_inside(x):
    return x - np.sin(2 * np.pi * x) / (2 * np.pi)


c_J = quad(lambda x: (charge_inside(x) / x)**2, 1e-9, 1)[0]
gx, gw = np.polynomial.legendre.leggauss(600)
gx, gw = (gx + 1) / 2, gw / 2


def coef_in(l):
    return (eps_i - eps_o) * (l + 1) / (eps_i * (eps_i * l + eps_o * (l + 1)))


def coef_out(l):
    return -l * (eps_i - eps_o) / (eps_o * (eps_i * l + eps_o * (l + 1)))


c_S = sum(coef_in(l) * np.sum(gw * 2 * np.sin(np.pi * gx)**2 * gx**(2 * l))
          for l in range(400))


def sigma(R):
    return KE * c_S / (2 * R)


def repulsion(R):
    return KE / R * (1 / eps_o + c_J / eps_i)


def depth(N, R):
    return V0 - confinement(R) - sigma(R) - (N - 1) * repulsion(R)


def interface_barrier(N, R):
    return depth(N, R) + (N - 1) * KE / (eps_o * R)


def attempt_rate(R):
    k = wave_numbers(confinement(R))[0]
    return HB2 * k / (m_i * R * HBAR)


def action(N, R, d):
    W = depth(N, R)
    return 2 * quad(lambda r: np.sqrt(
        m_o * (W + (N - 1) * KE / (eps_o * r)) / HB2), R, R + d)[0]


def lifetime(N, R, d=d_ox):
    return np.exp(action(N, R, d)) / attempt_rate(R)


# Test: confinement energy against finite-element diagonalization
def fem_energy(R):
    h = R / 150
    n = int((R + 2.5) / h)
    K, M = np.zeros((n + 1, n + 1)), np.zeros((n + 1, n + 1))
    pts, wts = np.polynomial.legendre.leggauss(3)
    for j in range(n):
        s = (pts + 1) / 2
        w = wts * h / 2 * (h * (j + s))**2
        mass, pot = (m_i, 0.0) if j < 150 else (m_o, V0)
        shape = np.array([1 - s, s])
        overlap = (shape * w) @ shape.T
        stiff = np.sum(w) / h**2 * np.array([[1, -1], [-1, 1]])
        K[j:j + 2, j:j + 2] += HB2 / mass * stiff + pot * overlap
        M[j:j + 2, j:j + 2] += overlap
    return eigh(K[:-1, :-1], M[:-1, :-1], eigvals_only=True,
                subset_by_index=[0, 0])[0]


fem = {R: fem_energy(R) for R in (1.5, 3.0)}
for R, value in fem.items():
    assert abs(value - confinement(R)) < 5e-4

# Test: derivative law against finite differences, and monotonic barriers
for R in radii:
    for N in (1, 2):
        step = 1e-3
        slope = (depth(N, R + step) - depth(N, R - step)) / (2 * step)
        law = (2 * orbital_averages(R)[0] + sigma(R)
               + (N - 1) * repulsion(R)) / R
        assert abs(slope / law - 1) < 1e-4
scan = np.linspace(1.0, 6.0, 101)
for N in (1, 2):
    assert np.all(np.diff([depth(N, R) for R in scan]) > 0)
    assert np.all(np.diff([interface_barrier(N, R) for R in scan]) > 0)
    assert np.all(np.diff([lifetime(N, R) for R in scan]) > 0)

# Test: induced multipoles against direct solution of boundary conditions
for l in range(7):
    s = 0.6    # source inside; unknowns: induced inside, total outside
    A = np.array([[1, -1], [eps_i * l, eps_o * (l + 1)]])
    sol = np.linalg.solve(A, [-s**l / eps_i, (l + 1) * s**l])
    assert abs(sol[0] - coef_in(l) * s**l) < 1e-12
    s = 1.7    # source outside; unknowns: induced outside, total inside
    src = s**(-l - 1)
    if l > 0:
        A = np.array([[1, -1], [-eps_o * (l + 1), -eps_i * l]])
        sol = np.linalg.solve(A, [-src / eps_o, -l * src])
        assert abs(sol[0] - coef_out(l) * src) < 1e-12

# Test: repulsion constant from the two-electron average of 1/r_larger
half = dblquad(lambda y, x: 4 * np.sin(np.pi * x)**2
               * np.sin(np.pi * y)**2 / x, 1e-9, 1, 0, lambda x: x)[0]
pair = 2 * half / eps_i + 1 / eps_o - 1 / eps_i
assert abs(pair - (1 / eps_o + c_J / eps_i)) < 1e-6

# Test: tunnelling estimate against complex-energy resonances, bare well
mp.mp.dps = 60


def resonance_lifetime(R, d):
    Rm, b = mp.mpf(R), mp.mpf(R) + mp.mpf(d)

    def mismatch(E):
        k = mp.sqrt(m_i * E / HB2)
        q = mp.sqrt(m_o * (V0 - E) / HB2)
        Lb = 1 / b + m_o / m_i * (1j * k - 1 / b)
        a, c = (q - Lb) * mp.exp(q * d), (q + Lb) * mp.exp(-q * d)
        return ((k * mp.cot(k * Rm) - 1 / Rm) / m_i
                - (q * (c - a) / (c + a) - 1 / Rm) / m_o)
    E0 = mp.mpf(confinement(R))
    E = mp.findroot(mismatch, (E0, E0 + mp.mpf('1e-8')))
    assert E.imag < 0
    return float(HBAR / (-2 * E.imag))


def bare_estimate(R, d):
    q = wave_numbers(confinement(R))[1]
    return np.exp(2 * q * d) / attempt_rate(R)


exact = {R: resonance_lifetime(R, d_ox) for R in (R_s, R_b)}
bare = {R: bare_estimate(R, d_ox) for R in (R_s, R_b)}
for R in (R_s, R_b):
    # the estimate omits interface prefactors of order one to ten
    assert abs(np.log10(exact[R] / bare[R])) < 1
    growth = np.log(exact[R] / resonance_lifetime(R, d_ox - 1))
    assert abs(growth - 2 * wave_numbers(confinement(R))[1]) < 0.1
assert exact[R_b] > exact[R_s]


# Test: two-electron action against integration of the radial equation
def kappa2(r, R):
    return m_o * (depth2 + KE / (eps_o * r)) / HB2


for R in (R_s, R_b):
    depth2 = depth(2, R)
    end = R + d_ox
    k_end, k_start = np.sqrt(kappa2(end, R)), np.sqrt(kappa2(R, R))
    # y = u'/u, second entry = ln u
    run = solve_ivp(lambda r, y: [kappa2(r, R) - y[0]**2, y[0]], (end, R),
                    [-k_end, 0.0], rtol=1e-9, atol=1e-10)
    direct = 2 * run.y[1, -1] + np.log(k_start / k_end)
    assert abs(direct - action(2, R, d_ox)) < 0.03


# Neglected effect: anisotropic valley, hard-wall sphere, Rayleigh-Ritz
def valley_eigenvalue(mt, ml):
    p, w = np.polynomial.legendre.leggauss(30)
    p, w = (p + 1) / 2, w / 2
    r, c = np.meshgrid(p, p, indexing='ij')
    weight = (np.outer(w, w) * r**2).ravel()
    z, rho = (r * c).ravel(), (r * np.sqrt(1 - c**2)).ravel()
    wall = 1 - z**2 - rho**2
    f, fz, fr = [], [], []
    for i in range(5):
        for j in range(5 - i):
            P = rho**(2 * i) * z**(2 * j)
            f.append(wall * P)
            fz.append(-2 * z * P + wall * 2 * j * P / z)
            fr.append(-2 * rho * P + wall * 2 * i * P / rho)
    f, fz, fr = map(np.array, (f, fz, fr))
    K = (fr * weight) @ fr.T / mt + (fz * weight) @ fz.T / ml
    return eigh(K, (f * weight) @ f.T, eigvals_only=True)[0]


assert abs(valley_eigenvalue(1, 1) / np.pi**2 - 1) < 1e-5
aniso = valley_eigenvalue(m_t, m_l) * m_i / np.pi**2
assert aniso < 1


def softened(R):
    """Confinement energy reduced by anisotropy, then nonparabolicity."""
    E = aniso * confinement(R)
    return (np.sqrt(1 + 4 * alpha * E) - 1) / (2 * alpha)


def softened_lifetime(R):
    W = V0 - softened(R) - sigma(R)
    return np.exp(2 * d_ox * np.sqrt(m_o * W / HB2)) / attempt_rate(R)


soft_ratio = softened_lifetime(R_b) / softened_lifetime(R_s)
assert soft_ratio > 1


# Neglected effect: leakage of the orbital changes the repulsion
def repulsion_finite_well(R):
    k, q = wave_numbers(confinement(R))
    r1, r2 = np.linspace(1e-6, R, 8001), np.linspace(R, R + 4, 8001)
    q1 = cumulative_trapezoid(np.sin(k * r1)**2, r1, initial=0)
    tail = (np.sin(k * R) * np.exp(-q * (r2 - R)))**2
    q2 = q1[-1] + cumulative_trapezoid(tail, r2, initial=0)
    total = q2[-1]
    inner = np.trapezoid if hasattr(np, 'trapezoid') else np.trapz
    return KE * (inner((q1 / total / r1)**2, r1) / eps_i
                 + inner((q2 / total / r2)**2, r2) / eps_o
                 + 1 / (eps_o * r2[-1]))


J_leak = repulsion_finite_well(R_s)
assert abs(J_leak / repulsion(R_s) - 1) < 0.25


# Neglected effect: attraction of the leaving electron to the dot it polarizes
def image_lifetime(R):
    n = 2000
    r = R + (np.arange(n) + 0.5) * d_ox / n
    x2 = (R / r)**2
    power, series = x2.copy(), np.zeros(n)
    for l in range(1, 3000):
        power = power * x2
        series += coef_out(l) * power
    V = np.maximum(depth(1, R) + KE / (2 * R) * series, 0)
    S = 2 * np.sum(np.sqrt(m_o * V / HB2)) * d_ox / n
    return np.exp(S) / attempt_rate(R)


image = {R: image_lifetime(R) for R in (R_s, R_b)}
assert image[R_b] > image[R_s]


def facing_fraction(R):
    q = np.sqrt(m_o * depth(1, R) / HB2)
    return quad(lambda c: 0.5 * np.exp(-2 * q * R * (1 - c)), 0, 1)[0]


tau = {(N, R): lifetime(N, R) for N in (1, 2) for R in radii}
q_s = np.sqrt(m_o * depth(1, R_s) / HB2)
extra = np.log(tau[1, R_b] / tau[1, R_s]) / (2 * q_s)
kT = sc.k * T_use / sc.e
for R in (R_s, R_b):
    assert depth(1, R) / kT > action(1, R, d_ox)

print(f"Band offset V0 = {V0:.2f} eV; oxide thickness = {d_ox:.1f} nm")
print(f"Masses: m_t {m_t:.2f}, m_l {m_l:.2f}, m_i {m_i:.4f}, m_o {m_o:.2f} m0")
print(f"Relative permittivities: dot {eps_i:.1f}, oxide {eps_o:.1f}")
print(f"hbar^2/(2 m0) = {HB2:.6f} eV nm^2; e^2/(4 pi eps0) = {KE:.5f} eV nm")
print(f"Coulomb constants: c = {c_J:.4f}, multipole sum = {c_S:.4f}")
for R in radii:
    T, leak = orbital_averages(R)
    print(f"R = {R:.1f} nm: E1 {confinement(R):.4f}, <T> {T:.4f}, "
          f"Sigma {sigma(R):.4f}, J {repulsion(R):.4f} eV")
    print(f"  W1 = B1 {depth(1, R):.4f}, W2 {depth(2, R):.4f}, "
          f"B2 {interface_barrier(2, R):.4f} eV; outside {100*leak:.2f} %")
    print(f"  attempt rate {attempt_rate(R):.3e} 1/s; "
          f"S1 {action(1, R, d_ox):.3f}, S2 {action(2, R, d_ox):.3f}")
    print(f"  lifetime N=1 {tau[1, R]:.3e} s, N=2 {tau[2, R]:.3e} s")
for N in (1, 2):
    print(f"N={N} lifetimes: {R_s} nm {tau[N, R_s]/YEAR:.3e} yr, "
          f"{R_b} nm {tau[N, R_b]/YEAR:.3e} yr, "
          f"ratio {tau[N, R_b]/tau[N, R_s]:.1f}")
ratio_S = np.exp(action(1, R_b, d_ox) - action(1, R_s, d_ox))
print(f"N=1 ratio: barrier part {ratio_S:.2f}, attempt-rate part "
      f"{attempt_rate(R_s)/attempt_rate(R_b):.2f}")
print(f"Extra oxide for the small dot to match the large: {extra:.3f} nm")
print(f"  its N=1 lifetime is then {lifetime(1, R_s, d_ox+extra):.3e} s")
for R, value in fem.items():
    print(f"Finite-element E1 at R = {R} nm: {value:.4f} eV")
for R in (R_s, R_b):
    print(f"Bare well R = {R} nm: resonance {exact[R]:.3e} s, "
          f"estimate {bare[R]:.3e} s")
print(f"Bare-well lifetime ratio: resonance {exact[R_b]/exact[R_s]:.1f}, "
      f"estimate {bare[R_b]/bare[R_s]:.1f}")
print(f"Valley anisotropy multiplies hard-wall E1 by {aniso:.4f}")
print(f"Nonparabolicity used: {alpha:.2f} 1/eV")
print(f"E1 with both corrections: {R_s} nm {softened(R_s):.4f} eV, "
      f"{R_b} nm {softened(R_b):.4f} eV")
print(f"N=1 lifetime ratio with both corrections: {soft_ratio:.1f}")
print(f"J at {R_s} nm with the leaking orbital: {J_leak:.4f} eV")
print(f"N=1 lifetimes with dot image force: {R_s} nm {image[R_s]:.3e} s, "
      f"{R_b} nm {image[R_b]:.3e} s")
print(f"  their ratio: {image[R_b]/image[R_s]:.1f}")
for R in (R_s, R_b):
    field = 10 * KE / (eps_o * R**2)
    mirror = KE / (2 * eps_o * (R + d_ox))
    print(f"R = {R} nm: oxide field per stored electron {field:.3f} MV/cm")
    print(f"  metallic-channel reduction of J {mirror:.4f} eV")
    print(f"  W1/kT at {T_use:.0f} K {depth(1, R)/kT:.1f}; "
          f"facing fraction {facing_fraction(R):.4f}")
print("all good")
```

Printed output:

```
Band offset V0 = 3.10 eV; oxide thickness = 4.0 nm
Masses: m_t 0.19, m_l 0.92, m_i 0.2583, m_o 0.50 m0
Relative permittivities: dot 11.7, oxide 3.9
hbar^2/(2 m0) = 0.038100 eV nm^2; e^2/(4 pi eps0) = 1.43996 eV nm
Coulomb constants: c = 0.7861, multipole sum = 0.2047
R = 1.5 nm: E1 0.4363, <T> 0.3541, Sigma 0.0983, J 0.3106 eV
  W1 = B1 2.5655, W2 2.2548, B2 2.5010 eV; outside 2.65 %
  attempt rate 2.569e+14 1/s; S1 46.419, S2 44.658
  lifetime N=1 5.621e+05 s, N=2 9.662e+04 s
R = 2.0 nm: E1 0.2700, <T> 0.2308, Sigma 0.0737, J 0.2330 eV
  W1 = B1 2.7563, W2 2.5233, B2 2.7079 eV; outside 1.26 %
  attempt rate 1.516e+14 1/s; S1 48.115, S2 46.951
  lifetime N=1 5.192e+06 s, N=2 1.622e+06 s
R = 3.0 nm: E1 0.1323, <T> 0.1192, Sigma 0.0491, J 0.1553 eV
  W1 = B1 2.9185, W2 2.7632, B2 2.8863 eV; outside 0.42 %
  attempt rate 7.075e+13 1/s; S1 49.510, S2 48.852
  lifetime N=1 4.491e+07 s, N=2 2.324e+07 s
R = 5.0 nm: E1 0.0516, <T> 0.0485, Sigma 0.0295, J 0.0932 eV
  W1 = B1 3.0189, W2 2.9257, B2 2.9996 eV; outside 0.10 %
  attempt rate 2.651e+13 1/s; S1 50.355, S2 50.029
  lifetime N=1 2.789e+08 s, N=2 2.013e+08 s
N=1 lifetimes: 1.5 nm 1.782e-02 yr, 5.0 nm 8.844e+00 yr, ratio 496.2
N=2 lifetimes: 1.5 nm 3.064e-03 yr, 5.0 nm 6.384e+00 yr, ratio 2083.7
N=1 ratio: barrier part 51.19, attempt-rate part 9.69
Extra oxide for the small dot to match the large: 0.535 nm
  its N=1 lifetime is then 2.789e+08 s
Finite-element E1 at R = 1.5 nm: 0.4363 eV
Finite-element E1 at R = 3.0 nm: 0.1324 eV
Bare well R = 1.5 nm: resonance 4.957e+05 s, estimate 1.356e+06 s
Bare well R = 5.0 nm: resonance 7.501e+08 s, estimate 3.564e+08 s
Bare-well lifetime ratio: resonance 1513.3, estimate 262.9
Valley anisotropy multiplies hard-wall E1 by 0.9798
Nonparabolicity used: 0.50 1/eV
E1 with both corrections: 1.5 nm 0.3620 eV, 5.0 nm 0.0493 eV
N=1 lifetime ratio with both corrections: 259.4
J at 1.5 nm with the leaking orbital: 0.2848 eV
N=1 lifetimes with dot image force: 1.5 nm 3.273e+05 s, 5.0 nm 1.495e+08 s
  their ratio: 456.6
R = 1.5 nm: oxide field per stored electron 1.641 MV/cm
  metallic-channel reduction of J 0.0336 eV
  W1/kT at 358 K 83.2; facing fraction 0.0287
R = 5.0 nm: oxide field per stored electron 0.148 MV/cm
  metallic-channel reduction of J 0.0205 eV
  W1/kT at 358 K 97.9; facing fraction 0.0079
all good
```
